# Methyl torsion on silicon: small oscillations in a threefold barrier

**Question.** Low-k interlayer dielectrics of the carbon-doped silica type (SiCOH) carry methyl groups bonded to silicon. Treat one such group as a rigid rotor. Its three hydrogens turn about the Si–C axis, while the silicon and the network behind it stand still. Let $\phi$ be the torsion angle in radians, measured from a minimum of the potential energy. Let $V_3$ be the full height of the barrier, from the bottom of a well to the top between two wells.

Use these values for illustration: $V_3=0.07$ eV, C–H length $r=1.09$ Å, Si–C–H angle $\alpha=111^\circ$, and hydrogen mass $m_H=1.00783$ u. The algebra is in atomic units, where $\hbar=1$ and a frequency is also an energy. For numbers, restore $\hbar$ with $\hbar^2=0.0041802$ eV u Å$^2$.

## Part (a): the potential

*What period must the torsional potential have, and why? Write the simplest potential with that period, with its zero at the minimum and the barrier height stated above.*

**Answer.** A turn by $2\pi/3$ puts each hydrogen where another one was. The hydrogens are identical and the group is rigid, so the energy is unchanged:

$$V(\phi+2\pi/3)=V(\phi).$$

The argument uses the symmetry of the methyl group alone. It therefore holds even when the surrounding network is irregular, provided that the network stays fixed.

A function with this period is a Fourier series in $3\phi, 6\phi, 9\phi,\dots$. Keeping only the first harmonic is a model, not a consequence of symmetry. It leaves a constant and one cosine with some phase. Measuring $\phi$ from a minimum fixes the phase, so that

$$V(\phi)=C-A\cos3\phi,\qquad A>0.$$

The condition $V(0)=0$ gives $C=A$. The top lies halfway between neighbouring minima, at $\phi=\pi/3$, where $\cos3\phi=-1$. Hence $V(\pi/3)=2A=V_3$, and

$$V(\phi)=\frac{V_3}{2}\,(1-\cos3\phi).$$

The factor $1/2$ is there because the cosine runs over a range of 2.

## Part (b): the moment of inertia

*Find the kinetic energy of the rotor and evaluate its moment of inertia.*

**Answer.** The carbon lies on the axis and does not move. Each hydrogen moves on a circle whose radius is the part of the C–H bond perpendicular to the axis:

$$d=r\sin\alpha=1.09\,\text{Å}\times\sin111^\circ=1.0176\,\text{Å}.$$

Its speed is $d\,\dot\phi$. Adding the three kinetic energies gives

$$T=3\times\frac12m_H d^2\dot\phi^2=\frac12I\dot\phi^2,\qquad I=3m_Hd^2.$$

The number is

$$I=3\times1.00783\times(1.0176)^2=3.131\ \text{u Å}^2.$$

The full bond length $r$ must not be used in place of $d$, since the part of the bond that runs along the axis does not add to the hydrogen's distance from it.

## Part (c): expansion about the minimum

*Expand $V$ through fourth order in $\phi$. Identify the torsional stiffness, and say when the quadratic term suffices.*

**Answer.** Put $x=3\phi$ in $\cos x=1-x^2/2+x^4/24-\dots$:

$$\cos3\phi=1-\frac{9\phi^2}{2}+\frac{81\phi^4}{24}-\dots
=1-\frac{9\phi^2}{2}+\frac{27\phi^4}{8}-\dots$$

Subtracting from 1 and multiplying by $V_3/2$ gives

$$V(\phi)=\frac{9V_3}{4}\phi^2-\frac{27V_3}{16}\phi^4+\dots$$

There is no linear term because $\phi=0$ is a minimum, and no cubic term because the cosine is even.

The stiffness $k$ is defined by $V\simeq\frac12k\phi^2$. It is the second derivative at the minimum, twice the coefficient of $\phi^2$:

$$k=V''(0)=\frac{9V_3}{2}=\frac{9\times0.07}{2}=0.315\ \text{eV/rad}^2.$$

The size of the quartic term relative to the quadratic one is

$$\frac{27V_3\phi^4/16}{9V_3\phi^2/4}=\frac34\phi^2 .$$

The harmonic form thus needs $\phi^2\ll1$ with $\phi$ in radians. The quartic term is negative, so the cosine well is softer than the parabola that fits its minimum.

## Part (d): the torsional frequency

*Derive the angular frequency of small oscillations. Then find how the frequency changes, to leading order, when the amplitude $\phi_0$ is not negligible.*

**Answer.** The torque is $-dV/d\phi$, so the equation of motion is

$$I\ddot\phi=-\frac{3V_3}{2}\sin3\phi .$$

For small angles $\sin3\phi\simeq3\phi$, which gives

$$I\ddot\phi=-\frac{9V_3}{2}\phi=-k\phi .$$

Inserting $\phi=\phi_0\cos\omega t$ turns the left side into $-I\omega^2\phi$. Therefore $\omega^2=k/I$, and

$$\boxed{\;\omega=\sqrt{\frac{9V_3}{2I}}=3\sqrt{\frac{V_3}{2I}}\;}$$

The 3 outside the root is the number of wells per turn. At a given barrier height, more wells per turn means narrower wells and a larger curvature. The frequency rises as $\sqrt{V_3}$ and falls as $1/\sqrt I$. As $V_3\to0$ it tends to zero, but the formula loses its meaning there, because the rotor then turns freely instead of oscillating.

For a finite amplitude, keep the next term of the sine. Since $\sin3\phi=3\phi-27\phi^3/6+\dots$, the equation of motion becomes

$$\ddot\phi=-\omega^2\left(\phi-\frac32\phi^3\right).$$

Try $\phi=\phi_0\cos\Omega t$ and use $\cos^3\theta=\frac34\cos\theta+\frac14\cos3\theta$. The $\cos3\Omega t$ part drives a small overtone of order $\phi_0^3$, which affects the frequency only at higher order. Equating the coefficients of $\cos\Omega t$ gives

$$\Omega^2=\omega^2\left(1-\frac98\phi_0^2\right),\qquad
\Omega\simeq\omega\left(1-\frac{9}{16}\phi_0^2\right).$$

For a swing of $20^\circ$ (0.349 rad) this is a lowering of about 7 percent. Numerical integration of the full equation of motion gives $\Omega/\omega=0.932$, the same lowering at this precision.

## Part (e): numbers

*Evaluate the torsional quantum in eV, and convert it to an angular frequency and a wavenumber. How does an uncertainty in the barrier enter?*

**Answer.** It helps to define the rotational constant $B=1/(2I)$, or with $\hbar$ restored,

$$B=\frac{\hbar^2}{2I}=\frac{0.0041802}{2\times3.1309}\ \text{eV}=6.676\times10^{-4}\ \text{eV}.$$

Then $V_3/(2I)=V_3B$, and the quantum is

$$\hbar\omega=3\sqrt{V_3B}=3\sqrt{0.07\times6.676\times10^{-4}}\ \text{eV}=0.0205\ \text{eV}.$$

Dividing by $\hbar$ gives $\omega=3.12\times10^{13}$ rad/s. The wavenumber is $\omega/(2\pi c)=165$ cm$^{-1}$. The factor $2\pi$ is needed because a wavenumber counts cycles, not radians.

With $I$ held fixed, a barrier of 0.05 eV gives 0.0173 eV and one of 0.09 eV gives 0.0233 eV. The square root halves small relative errors: from $\omega\propto V_3^{1/2}$ follows $\delta\omega/\omega=\frac12\,\delta V_3/V_3$.

## Part (f): the quantum correction

*A spectrum measures a difference of levels. Find the leading correction to the spacing between the ground and first excited torsional levels, and compare it with a numerical solution of the cosine model.*

**Answer.** In the harmonic well write

$$\phi=s\,(a+a^\dagger),\qquad s^2=\frac{1}{2I\omega},$$

where $a$ and $a^\dagger$ lower and raise the level number $n$. Acting twice on level $n$ gives

$$(a+a^\dagger)^2|n\rangle=\sqrt{n(n-1)}\,|n-2\rangle+(2n+1)|n\rangle+\sqrt{(n+1)(n+2)}\,|n+2\rangle .$$

The coefficient of $|n\rangle$ gives $\langle\phi^2\rangle_n=(2n+1)/(2I\omega)$. The squared length of the whole vector gives the fourth power:

$$\langle(a+a^\dagger)^4\rangle_n=n(n-1)+(2n+1)^2+(n+1)(n+2)=6n^2+6n+3 .$$

Multiplying by $s^4=1/(4I^2\omega^2)$,

$$\langle\phi^4\rangle_n=\frac{6n^2+6n+3}{4I^2\omega^2}.$$

The numerator is 3 for $n=0$ and 15 for $n=1$, so the difference of the two averages is $12/(4I^2\omega^2)=3/(I^2\omega^2)$. First-order perturbation theory with the quartic term changes the spacing by

$$\Delta=-\frac{27V_3}{16}\times\frac{3}{I^2\omega^2}=-\frac{81V_3}{16\,I\,(I\omega^2)} .$$

Now insert $I\omega^2=9V_3/2$. The barrier cancels:

$$\Delta=-\frac{81V_3}{16I}\times\frac{2}{9V_3}=-\frac{9}{8I}=-\frac94B .$$

A taller barrier has a larger quartic coefficient but confines the rotor to smaller angles, and at this order the two effects compensate. The correction relative to the quantum is

$$\frac{|\Delta|}{\omega}=\frac{9B/4}{3\sqrt{V_3B}}=\frac34\sqrt{\frac{B}{V_3}},$$

which vanishes for a tall barrier or a heavy rotor. That is the regime in which the harmonic result becomes accurate.

Here $\Delta=-0.0015$ eV, and the corrected spacing is 0.0190 eV.

For the numerical solution, use the free-rotor functions $e^{im\phi}$ with integer $m$. The Hamiltonian is $-B\,d^2/d\phi^2+V$, and the potential can be written as

$$V=\frac{V_3}{2}-\frac{V_3}{4}\left(e^{3i\phi}+e^{-3i\phi}\right).$$

The diagonal matrix elements are $Bm^2+V_3/2$, and $-V_3/4$ connects $m$ with $m\pm3$. The matrix splits into three families, $m=3j$ and $m=3j\pm1$ with integer $j$. Reversing the sign of $m$ exchanges the last two, so their levels coincide. Each level of a single well thus becomes a group of three: one level and a degenerate pair.

Diagonalization gives a spacing of 0.0189 eV between the centres of the two lowest groups, each centre being the mean of its three levels. Enlarging the basis from 13 to 81 functions per family moves this by $2\times10^{-10}$ eV. The harmonic quantum is 8.7 percent above the diagonalized spacing, and the quartic correction removes most of that excess.

## Part (g): tunnelling and temperature

*The expansion treats one well and small angles. Are these restrictions justified at 300 K, and at a rough film-cure temperature of 673 K?*

**Answer.** Tunnelling between wells shows up as the separation between the single level and the pair in each group. The diagonalization gives $2.0\times10^{-7}$ eV in the ground group and $8.7\times10^{-6}$ eV in the first excited one. Both are tiny beside 0.0205 eV, so tunnelling hardly affects the position of the 0–1 line in this model. The splitting grows towards the barrier top: in the fourth group it is $1.4\times10^{-3}$ eV.

The angular spread is a more serious matter. In a harmonic well $\langle\phi^2\rangle_n=(2n+1)B/\omega$, because $1/(2I)=B$. For the ground level, $\sqrt{B/\omega}$ is 0.180 rad, or $10.3^\circ$.

At temperature $T$, level $n$ has weight $y^n$ with $y=e^{-\omega/k_BT}$. From $\sum y^n=1/(1-y)$ and $\sum ny^n=y/(1-y)^2$, the mean level number is $y/(1-y)$. Therefore

$$\langle\phi^2\rangle=\frac{B}{\omega}\left(\frac{2y}{1-y}+1\right)=\frac{B}{\omega}\,\frac{1+y}{1-y}=\frac B\omega\coth\frac{\omega}{2k_BT}.$$

When $k_BT\gg\omega$, the hyperbolic cotangent tends to $2k_BT/\omega$. With $\omega^2=9V_3B$ this gives the classical limit

$$\langle\phi^2\rangle\to\frac{2Bk_BT}{\omega^2}=\frac{2k_BT}{9V_3},$$

from which the inertia has dropped out, as equipartition requires.

At 300 K, $k_BT=0.0259$ eV and the full harmonic expression gives a root-mean-square angle of $16.8^\circ$. This is an underestimate, because the cosine well is softer than the parabola. Averaging over the thermally weighted levels of the cosine model, with each angle measured from the nearest minimum, gives about $22^\circ$. At that angle the ratio $\frac34\phi^2$ from part (c) is about 11 percent. An oscillation with that root-mean-square angle swings out to about $31^\circ$, where the frequency lies about 16 percent below $\omega$. The amplitude correction of part (d) still reproduces this, but the quadratic term alone is only a rough guide.

Some rotors are not confined at all. Give each level of the cosine model its Boltzmann weight, count all three families, and ignore restrictions from nuclear spin. The share of rotors with energy above $V_3$, measured from the well bottom, is then 8 percent at 300 K. At 673 K, where $k_BT=0.058$ eV is close to the barrier height, it is 28 percent. One group of levels straddles the barrier top, so these shares are sensitive to the weights: the nuclear-spin weights of CH$_3$, 4 for the single level and 2 for each member of the pair, give 7 and 27 percent.

So at 300 K most rotors still oscillate in a well, and $\omega$ describes their small-swing motion. At the cure temperature a good part of them turn over the barriers, and a single harmonic frequency is a poor description of the whole population.

## Part (h): shape of the barrier and motion of the frame

*Find the effect on $\omega$ of (i) an added term $(V_6/2)(1-\cos6\phi)$ and (ii) a frame that can turn about the Si–C axis with moment of inertia $I_F$. For (ii), treat both a free frame and one held by a torsional spring $K$.*

**Answer (i).** The added term vanishes at $\phi=0$ and at $\phi=\pi/3$, so the energy difference between these points remains $V_3$. Near the minimum it is $(V_6/2)(36\phi^2/2)=9V_6\phi^2$, which adds $18V_6$ to the stiffness:

$$k=\frac{9V_3}{2}+18V_6=\frac{9V_3}{2}\left(1+\frac{4V_6}{V_3}\right).$$

The frequency is multiplied by $\sqrt{1+4V_6/V_3}$. An assumed $V_6$ of 1 percent of $V_3$ raises it by 2.0 percent. $V_6$ can also be negative, and one of the same size lowers it by 2.0 percent. The barrier height alone therefore does not fix the frequency: the curvature also depends on the shape of the well.

**Answer (ii).** Let $\chi$ be the angle of the frame. The torsional energy depends on the relative angle $\phi-\chi$, so

$$I\ddot\phi=-k(\phi-\chi),\qquad I_F\ddot\chi=k(\phi-\chi)-K\chi .$$

For a free frame, $K=0$. Divide the equations by $I$ and $I_F$ and subtract:

$$\ddot\phi-\ddot\chi=-k\left(\frac1I+\frac1{I_F}\right)(\phi-\chi).$$

The frequency is $\omega\sqrt{1+I/I_F}$, higher than before. Take the frame to be the silicon with three oxygens of mass 16 u, at a rough Si–O length of 1.63 Å and a C–Si–O angle of $109.5^\circ$. The silicon is on the axis, so

$$I_F=3\times16\times(1.63\sin109.5^\circ)^2=113\ \text{u Å}^2 .$$

The shift is $+1.4$ percent relative to the fixed frame.

For a held frame, insert motion at a common frequency with square $\lambda$. A nonzero solution requires

$$f(\lambda)=(k-I\lambda)(k+K-I_F\lambda)-k^2=0 .$$

This is a parabola opening upwards. At zero, $f(0)=kK>0$. At the fixed-frame value $\lambda=\omega^2=k/I$ the first bracket vanishes, leaving $f=-k^2<0$. One root thus lies below $\omega^2$ and the other above it.

If the frame by itself would oscillate well above $\omega$, the lower root is the mode that is mainly methyl torsion, and yielding of the frame lowers its frequency. With an assumed frame quantum $\hbar\sqrt{K/I_F}=0.05$ eV, solving for the root gives a shift of $-0.3$ percent. A stiffly held frame and a free one therefore shift the frequency in opposite directions. In the limit $K\to\infty$ the frame stands still and the fixed-frame result returns.

## Part (i): the real film

*Which of these effects matters most for a methyl group in a real SiCOH film?*

**Answer.** The inputs are illustrative, not measurements on a particular film. The barrier depends on what else is bonded to the silicon and may lie outside the range used here. The value 0.07 eV is close to the barrier of methylsilane, CH$_3$SiH$_3$, and oxygen neighbours can lower it. A rough rigid-rotor Hartree–Fock estimate for an isolated CH$_3$Si(OH)$_3$ molecule gives 0.034 to 0.039 eV, depending on the basis, and leaves out the surrounding film. A barrier of 0.035 eV would lower the harmonic quantum to 0.0145 eV and the 0–1 spacing to 0.0128 eV, and 26 percent of the rotors would lie above the top at 300 K. The film is amorphous, so methyl groups sit in different surroundings and need not share one barrier. If their barriers spread over the range 0.05 to 0.09 eV used in part (e), the harmonic quantum moves by about $-15$ to $+13$ percent relative to its value at 0.07 eV. With a spread of that size, which is assumed here and not measured, the use of a single $V_3$ matters more for the 0–1 line than the other effects evaluated here.

Anharmonicity comes next for that line: the harmonic quantum lies 8.7 percent above the 0–1 spacing of the same model. It matters more for transitions from higher levels, which are also populated at 300 K. The 1–2 spacing of the model is 0.0170 eV, and the harmonic quantum lies 21 percent above it. The assumed sixfold term and the two frame motions evaluated here shift the frequency by 2 percent or less. A frame mode whose own quantum lies close to 0.02 eV would mix with the methyl torsion and could shift it by more. Two methyl groups on one silicon may also influence each other's torsion, which this one-rotor model leaves out.

A sensible statement of the result is therefore a torsional quantum near 0.02 eV if the barrier is near 0.07 eV, and one of 0.013 to 0.015 eV if it is near 0.035 eV. The formula fits low-lying oscillations within one well. It does not describe the rotors that pass over the barrier, whose share grows with temperature.
